# Shockley's Square-Root Law for Hot Electrons Scattered by Acoustic Phonons: verification in Python

```python
"""
Hot electrons scattered quasi-elastically by acoustic phonons.
Result under test: for a strong force F the drift velocity is
  v_d = sqrt(2 pi)/(3 Gamma(3/4)) * sqrt(F l/m) * (3 m s^2/T)^(1/4),
so v_d grows as sqrt(F).
Symbols (atomic units): m band mass, T lattice temperature as an energy,
s sound speed, c elastic constant = density*s^2, Xi deformation potential,
l mean free path, mu0 weak-field mobility, F force on the electron.
Reduced units: energy T, momentum sqrt(m T), length l.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import gamma

HARTREE = pc["Hartree energy in eV"][0]            # eV
BOHR = pc["Bohr radius"][0] * 1e10                 # angstrom
TIME = pc["atomic unit of time"][0] * 1e15         # fs
VEL = BOHR / TIME                                  # angstrom/fs
FORCE = HARTREE / BOHR                             # eV/angstrom

# ---- model parameters -------------------------------------------------
mass = 0.1
T_eV, s_Afs, c_eVA3, Xi_eV = 0.005, 0.05, 1.0, 10.0
T = T_eV / HARTREE
s = s_Afs / VEL
c = c_eVA3 / HARTREE * BOHR**3
Xi = Xi_eV / HARTREE
density = c / s**2

mfp = np.pi * c / (Xi**2 * mass**2 * T)
mu0 = 4 * mfp / (3 * np.sqrt(2 * np.pi * mass * T))
delta = mass * s**2 / T
v_unit = np.sqrt(T / mass)


# ---- golden-rule rates with full Bose factors ---------------------------
def phonon_sum(energy, weight):
    """Sum over phonon events of rate*weight(q, sign, k); sign +1 absorbs."""
    k = np.sqrt(2 * mass * energy)
    pref = Xi**2 * mass / (4 * np.pi * density * s * k)
    total = 0.0
    for sign in (1, -1):
        top = 2 * (k + sign * mass * s)

        def integrand(u):
            q = u * top
            bose = 1 / np.expm1(s * q / T)
            number = bose if sign == 1 else bose + 1
            return top * pref * q**2 * number * weight(q, sign, k)

        total += quad(integrand, 1e-9, 1, epsabs=0, epsrel=1e-9)[0]
    return total


def momentum_loss(q, sign, k):
    """Fractional loss of momentum along k, from energy conservation."""
    cos_kq = (mass * s - sign * q / 2) / k if sign == 1 \
        else (mass * s + q / 2) / k
    return -sign * q * cos_kq / k


kernel_errors = []
for ratio in (4.0, 8.0):
    eps = ratio * T
    rate = np.sqrt(2 * eps / mass) / mfp
    pairs = [
        (phonon_sum(eps, lambda q, g, k: 1.0), rate),
        (phonon_sum(eps, momentum_loss), rate),
        (phonon_sum(eps, lambda q, g, k: (s * q)**2 / 2),
         2 * mass * s**2 * eps * rate),
        (phonon_sum(eps, lambda q, g, k: g * s * q),
         2 * mass * s**2 * rate * (2 - eps / T)),
    ]
    kernel_errors.append([abs(a / b - 1) for a, b in pairs])
kernel_errors = np.array(kernel_errors)
# formulas are leading order in s; Bose corrections are of order 1 percent
assert kernel_errors.max() < 0.03, kernel_errors


# ---- Davydov distribution and its moments -------------------------------
def davydov(force):
    """Drift velocity and mean energy (atomic units) by quadrature."""
    alpha = (force * mfp)**2 / (6 * mass * s**2 * T)
    width = 1 + np.sqrt(2 * alpha)
    root = np.linspace(0, np.sqrt(40), 8001)       # energy = width*root^2
    e = width * root**2
    f = np.exp(-e + alpha * np.log1p(e / alpha))
    jac = 2 * width * root
    m0 = simpson(f * jac, x=root)
    m1 = simpson(f * np.sqrt(e) * jac, x=root)
    m3 = simpson(f * e**1.5 * jac, x=root)
    drift = force * mfp / 3 * np.sqrt(2 / (mass * T)) * m0 / m1
    return drift, T * m3 / m1


def hot_law(force):
    return (np.sqrt(2 * np.pi) / (3 * gamma(0.75))
            * np.sqrt(force * mfp / mass) * (3 * delta)**0.25)


def hot_energy(force):
    return force * mfp / np.sqrt(3 * delta)


def local_power(force):
    up, down = davydov(force * 1.01)[0], davydov(force / 1.01)[0]
    return np.log(up / down) / (2 * np.log(1.01))


weak, strong = 1e-12 / FORCE, 1e-3 / FORCE
assert abs(davydov(weak)[0] / (mu0 * weak) - 1) < 1e-4
assert abs(davydov(strong)[0] / hot_law(strong) - 1) < 1e-3
assert abs(local_power(strong) - 0.5) < 1e-3
assert abs(local_power(weak) - 1.0) < 1e-3
mean_coef = gamma(1.25) / gamma(0.75)
assert abs(davydov(strong)[1] / (mean_coef * hot_energy(strong)) - 1) < 1e-3
coef = (6 * np.pi)**0.75 / (6 * gamma(0.75))
coef_num = davydov(strong)[0] / np.sqrt(mu0 * strong * s)
assert abs(coef_num / coef - 1) < 1e-3


# ---- electron-temperature model: closed form against power balance ------
def te_closed(force):
    return 0.5 * (1 + np.sqrt(1 + 3 * np.pi / 8 * (mu0 * force / s)**2))


def te_numeric(force):
    pull = force * mfp / T

    def surplus(t):
        root = np.linspace(0, np.sqrt(45 * t), 4001)
        e = root**2
        f = np.exp(-e / t) * 2 * root
        norm = simpson(f * root, x=root)
        gain = pull**2 * np.sqrt(2) / 3 * simpson(f, x=root) / norm
        loss = simpson(f * root * 2 * delta * np.sqrt(2 * e) * (e - 2),
                       x=root) / norm
        return gain - loss

    return brentq(surplus, 0.5, 1e4)


def te_drift(force):
    return mu0 * force / np.sqrt(te_closed(force))


for field in (1e-8, 1e-7, 1e-6):
    assert abs(te_numeric(field / FORCE) / te_closed(field / FORCE) - 1) < 1e-5
te_coef = np.sqrt(2) * (8 / (3 * np.pi))**0.25
assert abs(te_drift(strong) / np.sqrt(mu0 * strong * s) / te_coef - 1) < 1e-3


# ---- Monte Carlo with individual inelastic phonon events ----------------
def simulate(force, seed, n=5000, burn=2000, keep=5000):
    """Drift velocity, its standard error and mean energy, atomic units.
    Constant total event rate including null events, so the state just
    before an event samples the time average."""
    rng = np.random.default_rng(seed)
    pull, snd = force * mfp / T, np.sqrt(delta)
    k_top = np.sqrt(8 * hot_energy(force) / T)     # sets the rate cap only
    cap = k_top * (1 + snd * k_top)
    k = np.sqrt(2 * rng.gamma(1.5, size=n))        # starts at lattice T
    mu = rng.uniform(-1, 1, n)
    kz, kp = k * mu, k * np.sqrt(1 - mu**2)
    sum_kz, sum_e, overflow = np.zeros(n), 0.0, 0
    for step in range(burn + keep):
        kz += pull / cap * rng.standard_exponential(n)
        k2 = kz * kz + kp * kp
        k = np.sqrt(k2)
        if step >= burn:
            sum_kz += kz
            sum_e += k2.mean() / 2
        u = rng.random((3, n))
        sign = np.where(u[0] < 0.5, 1.0, -1.0)     # +1 absorbs, -1 emits
        hi = 4 * np.maximum(k + sign * snd, 0)**2
        lo = np.where(sign > 0, 4 * np.maximum(snd - k, 0)**2, 0.0)
        q = np.sqrt(lo + (hi - lo) * (1 - u[1]))
        y = np.where(q > 0, sign * snd * q, 1.0)
        prob = (hi - lo) * y / np.expm1(y) / (4 * k * cap)
        overflow += np.count_nonzero(prob > 1)
        i = np.nonzero(u[2] < prob)[0]
        ki, qi = k[i], q[i]
        new2 = np.maximum(k2[i] + 2 * sign[i] * snd * qi, 1e-24)
        new = np.sqrt(new2)
        turn = np.clip((k2[i] + new2 - qi**2) / (2 * ki * new), -1, 1)
        phi = np.cos(2 * np.pi * rng.random(i.size))
        mu = (kz[i] * turn + kp[i] * np.sqrt(1 - turn**2) * phi) / ki
        mu = np.clip(mu, -1, 1)
        kz[i] = new * mu
        kp[i] = new * np.sqrt(1 - mu**2)
    assert overflow / (n * (burn + keep)) < 1e-4
    per_electron = sum_kz / keep
    return (per_electron.mean() * v_unit,
            per_electron.std() / np.sqrt(n) * v_unit, sum_e / keep * T)


mc_fields = (1e-7, 3e-7)
mc = [simulate(f / FORCE, 11 + j) for j, f in enumerate(mc_fields)]
for field, (vd, err, energy) in zip(mc_fields, mc):
    ref_v, ref_e = davydov(field / FORCE)
    # allows for sampling noise and the neglected Bose corrections
    assert abs(vd / ref_v - 1) < 0.05, (field, vd / ref_v)
    assert abs(energy / ref_e - 1) < 0.05, (field, energy / ref_e)
mc_power = np.log(mc[1][0] / mc[0][0]) / np.log(mc_fields[1] / mc_fields[0])
assert abs(mc_power - 0.5) < 0.06, mc_power

# ---- output --------------------------------------------------------------
print(f"band mass: {mass:.2f} electron masses")
print(f"lattice temperature T: {T_eV:.4f} eV")
print(f"sound speed s: {s_Afs:.3f} angstrom/fs")
print(f"elastic constant c: {c_eVA3:.2f} eV/angstrom^3")
print(f"deformation potential Xi: {Xi_eV:.1f} eV")
print(f"m s^2: {mass * s**2 * HARTREE:.3e} eV")
print(f"m s^2/T: {delta:.5f}")
print(f"anisotropy scale sqrt(3 m s^2/T): {np.sqrt(3 * delta):.4f}")
print(f"mean free path l: {mfp * BOHR:.4e} angstrom")
print(f"mobility mu0: {mu0 * VEL / FORCE:.4e} (angstrom/fs)/(eV/angstrom)")
print(f"force where mu0 F = s: {s / mu0 * FORCE:.3e} eV/angstrom")
print(f"hot coefficient of sqrt(mu0 F s): {coef:.4f}")
print(f"same, electron-temperature model: {te_coef:.4f}")
print(f"mean energy / eps_h, hot limit: {mean_coef:.4f}")
names = ("total rate", "momentum loss", "energy diffusion", "energy drift")
for name, err in zip(names, kernel_errors.max(axis=0)):
    print(f"largest relative error, {name}: {err:.4f}")
print("F in eV/angstrom; velocities in angstrom/fs")
print("F | v_d Davydov | hot law | T_e model | local power of F")
for field in (1e-9, 1e-8, 3e-8, 1e-7, 3e-7):
    F = field / FORCE
    print(f"{field:.0e} | {davydov(F)[0] * VEL:.5f} | {hot_law(F) * VEL:.5f}"
          f" | {te_drift(F) * VEL:.5f} | {local_power(F):.3f}")
for field, (vd, err, energy) in zip(mc_fields, mc):
    F = field / FORCE
    e_mean = davydov(F)[1]
    omega = np.sqrt(4 * mass * s**2 * e_mean)
    print(f"at F = {field:.0e} eV/angstrom:")
    print(f"  eps_h: {hot_energy(F) * HARTREE:.4f} eV")
    print(f"  eps_F: {(F * mfp)**2 / (6 * mass * s**2) * HARTREE:.4f} eV")
    print(f"  mean energy, Davydov: {e_mean * HARTREE:.4f} eV")
    print(f"  mean energy, simulation: {energy * HARTREE:.4f} eV")
    print(f"  v_d, simulation: {vd * VEL:.4f} +- {err * VEL:.4f} angstrom/fs")
    print(f"  T_e/T in the T_e model: {te_closed(F):.3f}")
    print(f"  rms phonon energy / T at mean energy: {omega / T:.3f}")
print(f"power of F between the two simulations: {mc_power:.3f}")
print(f"conversion: F = 1e-07 eV/angstrom is {1e-7 * 1e8:.1f} V/cm")
v_main = davydov(1e-7 / FORCE)[0] * VEL
print(f"conversion: v_d (Davydov) there is {v_main * 1e7:.3e} cm/s")
print("every check passed")
```

Printed output:

```
band mass: 0.10 electron masses
lattice temperature T: 0.0050 eV
sound speed s: 0.050 angstrom/fs
elastic constant c: 1.00 eV/angstrom^3
deformation potential Xi: 10.0 eV
m s^2: 1.421e-05 eV
m s^2/T: 0.00284
anisotropy scale sqrt(3 m s^2/T): 0.0923
mean free path l: 3.6483e+04 angstrom
mobility mu0: 3.6397e+06 (angstrom/fs)/(eV/angstrom)
force where mu0 F = s: 1.374e-08 eV/angstrom
hot coefficient of sqrt(mu0 F s): 1.2304
same, electron-temperature model: 1.3574
mean energy / eps_h, hot limit: 0.7397
largest relative error, total rate: 0.0021
largest relative error, momentum loss: 0.0028
largest relative error, energy diffusion: 0.0042
largest relative error, energy drift: 0.0036
F in eV/angstrom; velocities in angstrom/fs
F | v_d Davydov | hot law | T_e model | local power of F
1e-09 | 0.00363 | 0.01660 | 0.00364 | 0.996
1e-08 | 0.03267 | 0.05249 | 0.03413 | 0.850
3e-08 | 0.07527 | 0.09091 | 0.08170 | 0.673
1e-07 | 0.15636 | 0.16598 | 0.17192 | 0.559
3e-07 | 0.28175 | 0.28749 | 0.31055 | 0.520
at F = 1e-07 eV/angstrom:
  eps_h: 0.0395 eV
  eps_F: 0.1561 eV
  mean energy, Davydov: 0.0336 eV
  mean energy, simulation: 0.0336 eV
  v_d, simulation: 0.1557 +- 0.0007 angstrom/fs
  T_e/T in the T_e model: 4.482
  rms phonon energy / T at mean energy: 0.277
at F = 3e-07 eV/angstrom:
  eps_h: 0.1185 eV
  eps_F: 1.4046 eV
  mean energy, Davydov: 0.0919 eV
  mean energy, simulation: 0.0915 eV
  v_d, simulation: 0.2793 +- 0.0012 angstrom/fs
  T_e/T in the T_e model: 12.362
  rms phonon energy / T at mean energy: 0.457
power of F between the two simulations: 0.532
conversion: F = 1e-07 eV/angstrom is 10.0 V/cm
conversion: v_d (Davydov) there is 1.564e+06 cm/s
every check passed
```
